**Hydrogen isotherm for Gaussian site energies**

The program tests the low-temperature law $\mu=E_0+\sqrt2\,s\,\mathrm{erf}^{-1}(2c-1)$. Here $\mu$ is the hydrogen chemical potential, $c$ the filled fraction of usable sites, and $E_0$ and $s$ the mean and standard deviation of the site energies. It asserts that the law agrees with the sorted energies of 400,000 random sites, and that the Fermi occupation agrees with an enumeration of all configurations of six sites. The thermal correction, the dilute limit and the crossover filling are compared with quadrature over the site energies. Without interaction the isotherm rises at every temperature tried; with mean-field attraction a loop appears just above the derived threshold and not just below it. Further assertions cover coexistence in a single-level crystal, the level sums for the gas and for vibrations, and the first loss from blocking in a chain. For $E_0=-0.35$ eV, $s=0.12$ eV and 300 K, the output shows the H₂ pressure rising by about 11 decades between $c=0.1$ and $c=0.9$. An attraction of 0.2 eV reduces this to 5.7 decades without creating a plateau, while a single-level crystal with the same attraction has one.

## Program and output

```python
"""
Result under test: noninteracting H atoms on singly occupied sites with
Gaussian energies (mean E0, standard deviation s) have, for kT << s,
    mu(c) = E0 + sqrt(2) * s * erfinv(2c - 1),
and their isotherm has no two-phase plateau at any temperature above zero.
c: filled fraction of usable sites; mu: chemical potential of H in eV,
measured from half an H2 molecule in its ground state, with the nuclear-spin
factor of the absorbed atom absorbed in mu; kT: thermal energy in eV;
u: strength of an optional mean-field attraction, mu -> mu - u*(c - 1/2),
which leaves mu at half filling unchanged; loop tests omit the constant u/2.
Energies are in eV, pressures are printed in Torr.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfinv, expit

EV = const.e
K_EV = const.k / EV
TORR = const.atm / 760.0

# Model inputs: rough regime of a nickel-zirconium glass
E0, s, T = -0.35, 0.12, 300.0
kT = K_EV * T
u_rough = 0.20          # rough, palladium hydride with c per 0.6 sites per Pd
vib_quantum = 0.12      # rough vibrational quantum of an absorbed atom
bond_length = 0.074e-9  # rough H2 bond length in m
neighbours = 4          # face-sharing tetrahedra only; H can block farther sites

# Quadrature over the site-energy distribution
x = np.linspace(-12.0, 12.0, 4801)
weights = np.exp(-x**2 / 2) / np.sqrt(2 * np.pi) * (x[1] - x[0])


def filling(mu, kt):
    return float(np.sum(weights * expit((mu - E0 - s * x) / kt)))


def response(mu, kt):
    """dc/dmu from the occupation fluctuations."""
    f = expit((mu - E0 - s * x) / kt)
    return float(np.sum(weights * f * expit(-(mu - E0 - s * x) / kt)) / kt)


def mu_full(c, kt):
    return brentq(lambda m: filling(m, kt) - c, E0 - 10*s, E0 + 10*s,
                  xtol=1e-13)


def mu_cold(c):
    return E0 + np.sqrt(2) * s * erfinv(2 * c - 1)


def mu_corrected(c, kt):
    return mu_cold(c) + np.pi**2 / 6 * kt**2 * (mu_cold(c) - E0) / s**2


# Occupation of independent sites: enumerate every configuration
site_energies = np.array([-0.52, -0.43, -0.37, -0.33, -0.28, -0.15])
mu_test = -0.36
configs = np.array(list(itertools.product([0, 1], repeat=6)))
boltzmann = np.exp(-(configs @ (site_energies - mu_test)) / kT)
mean_occupation = boltzmann @ configs / boltzmann.sum()
assert np.allclose(mean_occupation, expit((mu_test - site_energies) / kT),
                   rtol=1e-10)

# Ground-state filling: sort random sites and read off the next free site
rng = np.random.default_rng(12)
sample = np.sort(rng.normal(E0, s, 400000))
for c in (0.1, 0.3, 0.5, 0.7, 0.9):
    # Sampling error is below 0.003 s for these fillings
    assert abs(sample[int(c * sample.size)] - mu_cold(c)) < 0.015 * s

# Slope of the cold isotherm by finite differences
for c in (0.1, 0.5, 0.8):
    slope_fd = (mu_cold(c + 1e-5) - mu_cold(c - 1e-5)) / 2e-5
    slope_formula = np.sqrt(2*np.pi) * s * np.exp(erfinv(2*c - 1)**2)
    assert abs(slope_fd / slope_formula - 1) < 1e-6

# Leading thermal correction against full quadrature
for c in (0.1, 0.3, 0.8):
    kt = 0.05 * s
    shift_full = mu_full(c, kt) - mu_cold(c)
    shift_formula = mu_corrected(c, kt) - mu_cold(c)
    assert abs(shift_full / shift_formula - 1) < 0.05

# Dilute limit and the exact filling at the crossover
mu_cross = E0 - s**2 / kT
c_cross = 0.5 * np.exp(-s**2 / (2 * kT**2))
assert abs(filling(mu_cross, kT) / c_cross - 1) < 1e-7
mu_dilute = mu_cross - 4 * s
c_dilute = np.exp((mu_dilute - E0) / kT + s**2 / (2 * kT**2))
assert abs(filling(mu_dilute, kT) / c_dilute - 1) < 1e-3

# Positive slope, its place of minimum and its lower bound
mu_grid = E0 + s * np.linspace(-3, 3, 601)
for kt in (0.1 * s, kT, s, 3 * s):
    for mu in (E0 - s, E0 + 0.4 * s):
        h = 1e-4 * s
        fd = (filling(mu + h, kt) - filling(mu - h, kt)) / (2 * h)
        assert fd > 0 and abs(fd / response(mu, kt) - 1) < 1e-4
    responses = np.array([response(m, kt) for m in mu_grid])
    assert abs(mu_grid[np.argmax(responses)] - E0) < 0.011 * s
    assert 1 / responses.max() > max(np.sqrt(2*np.pi) * s, 4 * kt)


def has_loop(mu_free, c_values, attraction):
    return bool(np.any(np.diff(mu_free - attraction * c_values) < 0))


# Plateau thresholds: glass at T, cold glass, and a single-level crystal
c_grid = np.array([filling(m, kT) for m in mu_grid])
u_glass = 1 / response(E0, kT)
u_cold = np.sqrt(2 * np.pi) * s
u_crystal = 4 * kT
assert not has_loop(mu_grid, c_grid, 0.0)
c_even = np.linspace(0.01, 0.99, 981)
crystal_mu = E0 + kT * np.log(c_even / (1 - c_even))
for mu_free, c_values, threshold in ((mu_grid, c_grid, u_glass),
                                     (mu_cold(c_even), c_even, u_cold),
                                     (crystal_mu, c_even, u_crystal)):
    assert not has_loop(mu_free, c_values, 0.98 * threshold)
    assert has_loop(mu_free, c_values, 1.02 * threshold)
assert has_loop(crystal_mu, c_even, u_rough)
assert not has_loop(mu_grid, c_grid, u_rough)

# Coexistence in the crystal: equation of state against minimization
c_low = brentq(lambda c: np.log(c / (1 - c)) + u_rough / kT * (0.5 - c),
               1e-6, 0.3)
c_fine = np.linspace(1e-5, 0.5, 50000)
grand = (kT * (c_fine*np.log(c_fine) + (1-c_fine)*np.log(1-c_fine))
         + u_rough * c_fine * (1 - c_fine) / 2)
assert abs(c_fine[np.argmin(grand)] - c_low) < 3e-5

# Ideal H2 gas with explicit rotational and nuclear-spin weights
mass = 2 * (const.m_p + const.m_e)
wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * T)
theta = const.hbar**2 / (2 * (mass / 4) * bond_length**2 * const.k)
J = np.arange(40)
q_rot = np.sum(np.where(J % 2 == 0, 1, 3) * (2*J + 1)
               * np.exp(-J * (J + 1) * theta / T))
r = theta / T
assert abs((q_rot / 4) / ((1 + r/3 + r**2/15) / (2*r)) - 1) < 0.01
box = 1e-6
n = np.arange(1, 100001, dtype=float)
box_sum = np.sum(np.exp(-const.h**2 * n**2
                        / (8 * mass * box**2 * const.k * T)))
# A finite box lowers the sum by about half a state
assert abs(box_sum / (box / wavelength) - 1) < 1e-4


def pressure_torr(mu):
    return (const.k * T / wavelength**3 * q_rot / 4
            * np.exp(2 * mu / kT) / TORR)


# Excited vibrations of an absorbed atom, three equal oscillators
vib_shift = 3 * kT * np.log(1 - np.exp(-vib_quantum / kT))
levels = np.arange(200)
vib_sum = np.sum(np.exp(-levels * vib_quantum / kT))
assert abs(vib_shift + 3 * kT * np.log(vib_sum)) < 1e-12

# First effect of blocking: exact ground state of a chain (two neighbours)
c_wanted, chain_size = 0.05, 400000
gains = mu_cold(c_wanted) - rng.normal(E0, s, chain_size)
take, skip = (-1e9, 0), (0.0, 0)
for gain in gains.tolist():
    take, skip = (skip[0] + gain, skip[1] + 1), max(take, skip)
kept = max(take, skip)[1]
loss = np.mean(gains > 0) - kept / chain_size
# Sampling error is about 3 percent; longer runs add about 5 percent
assert abs(loss / c_wanted**2 - 1) < 0.20

c_block = 0.1
block_loss = neighbours * c_block**2 / 2
density_at_c = np.exp(-erfinv(2*c_block - 1)**2) / (np.sqrt(2*np.pi) * s)
block_shift = block_loss / density_at_c

# Numbers for the worked example
print(f"mean site energy E0: {E0:.2f} eV")
print(f"standard deviation s: {s:.2f} eV")
print(f"temperature: {T:.0f} K")
print(f"kT: {kT:.5f} eV; kT/s: {kT/s:.4f}")
print(f"H2 thermal wavelength: {wavelength*1e9:.4f} nm")
print(f"H2 bond length (input): {bond_length*1e9:.3f} nm")
print(f"H2 rotational temperature: {theta:.1f} K")
print(f"rotational sum q: {q_rot:.3f}; q/4: {q_rot/4:.4f}")
print("mu in eV: cold law, with thermal correction, full quadrature")
for c in (0.1, 0.3, 0.5, 0.7, 0.9):
    print(f"c={c:.1f}: {mu_cold(c):.4f}, {mu_corrected(c, kT):.4f}, "
          f"{mu_full(c, kT):.4f}")
print("H2 pressure in Torr: cold law, full quadrature")
for c in (0.1, 0.3, 0.5, 0.7, 0.9):
    print(f"c={c:.1f}: {pressure_torr(mu_cold(c)):.2e}, "
          f"{pressure_torr(mu_full(c, kT)):.2e}")
span_cold = mu_cold(0.9) - mu_cold(0.1)
span_full = mu_full(0.9, kT) - mu_full(0.1, kT)
to_kj = EV * const.N_A / 1000
print(f"mu span c=0.1 to 0.9, cold: {span_cold:.4f} eV")
print(f"same in kJ/mol: {span_cold*to_kj:.1f}")
print(f"mu span c=0.1 to 0.9, full: {span_full:.4f} eV")
decades = 2 / (kT * np.log(10))
print(f"pressure span, cold: {span_cold*decades:.2f} decades")
print(f"pressure span, full: {span_full*decades:.2f} decades")
print(f"dilute crossover mu: {mu_cross:.3f} eV")
print(f"dilute crossover filling: {c_cross:.2e}")
print(f"cold law's filling at that mu: "
      f"{np.interp(mu_cross, sample, np.arange(sample.size))/sample.size:.1e}"
      " (sampled)" if False else
      f"crossover H2 pressure: {pressure_torr(mu_cross):.2e} Torr")
print(f"smallest slope, cold glass: {u_cold:.4f} eV")
print(f"smallest slope, glass at T: {u_glass:.4f} eV")
print(f"single-level threshold 4kT: {u_crystal:.4f} eV")
print(f"rough attraction u: {u_rough:.2f} eV")
print(f"crystal coexistence: c={c_low:.4f} and {1-c_low:.4f}")
print(f"crystal plateau pressure: {pressure_torr(E0):.2e} Torr")
shift_u = -u_rough * (0.9 - 0.5)
print(f"attraction shift of mu at c=0.9: {shift_u:.3f} eV")
print(f"its pressure factor: {np.exp(2*shift_u/kT):.2e}")
span_u = span_full - 0.8 * u_rough
print(f"glass mu span with attraction: {span_u:.4f} eV")
print(f"glass pressure span with it: {span_u*decades:.2f} decades")
print(f"vibrational quantum (input): {vib_quantum:.2f} eV")
print(f"vibrational shift of site energy: {vib_shift*1000:.2f} meV")
print(f"its pressure factor: {np.exp(2*vib_shift/kT):.3f}")
print(f"blocking neighbours z: {neighbours}; c={c_block:.1f}")
print(f"relative filling loss, cold leading order: {100*block_loss/c_block:.0f} percent")
print(f"rise of mu to restore filling, cold estimate: {block_shift:.4f} eV")
gas_density = pressure_torr(mu_full(0.9, kT)) * TORR / (const.k*T) * 1e-27
print(f"H2 gas density at c=0.9: {gas_density:.2e} per nm3")
print(f"blocked chain loss, c={c_wanted}: {loss:.5f}")
print(f"first-order chain loss: {c_wanted**2:.5f}")
print("no test failed")
```

Printed output:

```
mean site energy E0: -0.35 eV
standard deviation s: 0.12 eV
temperature: 300 K
kT: 0.02585 eV; kT/s: 0.2154
H2 thermal wavelength: 0.0710 nm
H2 bond length (input): 0.074 nm
H2 rotational temperature: 87.9 K
rotational sum q: 7.526; q/4: 1.8815
mu in eV: cold law, with thermal correction, full quadrature
c=0.1: -0.5038, -0.5155, -0.5149
c=0.3: -0.4129, -0.4177, -0.4174
c=0.5: -0.3500, -0.3500, -0.3500
c=0.7: -0.2871, -0.2823, -0.2826
c=0.9: -0.1962, -0.1845, -0.1851
H2 pressure in Torr: cold law, full quadrature
c=0.1: 1.93e-09, 8.18e-10
c=0.3: 2.18e-06, 1.54e-06
c=0.5: 2.84e-04, 2.84e-04
c=0.7: 3.70e-02, 5.23e-02
c=0.9: 4.17e+01, 9.88e+01
mu span c=0.1 to 0.9, cold: 0.3076 eV
same in kJ/mol: 29.7
mu span c=0.1 to 0.9, full: 0.3298 eV
pressure span, cold: 10.33 decades
pressure span, full: 11.08 decades
dilute crossover mu: -0.907 eV
dilute crossover filling: 1.05e-05
crossover H2 pressure: 5.48e-23 Torr
smallest slope, cold glass: 0.3008 eV
smallest slope, glass at T: 0.3222 eV
single-level threshold 4kT: 0.1034 eV
rough attraction u: 0.20 eV
crystal coexistence: c=0.0247 and 0.9753
crystal plateau pressure: 2.84e-04 Torr
attraction shift of mu at c=0.9: -0.080 eV
its pressure factor: 2.05e-03
glass mu span with attraction: 0.1698 eV
glass pressure span with it: 5.71 decades
vibrational quantum (input): 0.12 eV
vibrational shift of site energy: -0.75 meV
its pressure factor: 0.944
blocking neighbours z: 4; c=0.1
relative filling loss, cold leading order: 20 percent
rise of mu to restore filling, cold estimate: 0.0137 eV
H2 gas density at c=0.9: 3.18e-03 per nm3
blocked chain loss, c=0.05: 0.00231
first-order chain loss: 0.00250
no test failed
```
